# Einstein relation for a two-dimensional subband at arbitrary degeneracy, part 2

Electrons of charge $-q$, with $q>0$, move freely in the plane of a semiconductor interface and are bound in the direction normal to it. The problem is the ratio of their diffusion coefficient $D$ to their mobility $\mu$, which is a voltage. One subband has the energies $E_0+\varepsilon$ with $\varepsilon=\hbar^2k^2/(2m)$, where $\mathbf k$ is the wave vector and $m$ the effective mass, both for motion in the plane. It occurs in $g_v$ equivalent valleys, and each state holds two spins. The density of states per area and energy is

$$
g=\frac{g_vm}{\pi\hbar^2}. \tag{2}
$$

The temperature $T$ is uniform, and $k_B$ is Boltzmann's constant. With $\zeta=E_F-E_0$ and $\eta=\zeta/k_BT$, the Fermi occupation is $f(\varepsilon)=1/(1+e^{(\varepsilon-\zeta)/k_BT})$.

The subband bottom $E_0$ and the sheet density $n$ vary slowly with a coordinate $x$ in the plane. The driving field is $F=(1/q)\,dE_0/dx$, and the particle flux per width of the layer is

$$
\Gamma=-\frac{n\mu}{q}\frac{dE_0}{dx}-D\frac{dn}{dx}. \tag{1}
$$

In equilibrium $E_F$ is constant in space and $\Gamma=0$. This fixes $D/\mu$, whatever causes the electrons to scatter.

The example is a silicon layer at 77 K with $m=0.19$ electron masses, $g_v=2$, $n=10^{12}$ cm$^{-2}$ and $\mu=5000$ cm$^2$/Vs.

The numerical output also contains checks of the general relation. With $\nu=n/(gk_BT)$, the low-density slope is that of $qD/(\mu k_BT)=1+\nu/2+\dots$, and the high-density excess is relative to $n/(qg)$. The peak factor is the largest ratio of $D/\mu$ to the larger of its two limits, $k_BT/q$ and $n/(qg)$. Four collision models are compared, with mobilities relative to the first: a constant scattering rate, rates proportional to $1+\varepsilon/k_BT$ and to $1/(0.2+\varepsilon/k_BT)$, and an inelastic model that adds to the second a transfer of directed motion between different energies. The output writes $E$ for $\varepsilon$ there.

## A silicon inversion layer and the conditions of validity

For a sheet density $n$ in one subband with the constant density of states $g=g_vm/(\pi\hbar^2)$, the ratio of diffusion coefficient to mobility is

$$
\frac D\mu=\frac{k_BT}{q}\,\frac{\nu}{1-e^{-\nu}},\qquad \nu=\frac{n}{gk_BT}. \tag{13}
$$

Here $q$ is the elementary charge, $E_0$ the subband bottom, $E_F$ the electrochemical potential and $\zeta=E_F-E_0$, with $e^{\zeta/k_BT}=e^\nu-1$. The field that defines $\mu$ is the slope of $E_0$ divided by $q$. The limits are $k_BT/q$ for $\nu\ll1$ and $E_F^0/q$, with $E_F^0=n/g$, for $\nu\gg1$. For any distribution of states $D/\mu=n/(q\,\partial n/\partial E_F)$, as long as all subband edges shift together.

The example is the lowest subband of an inversion layer on a (100) silicon surface at 77 K. Its parameters are rough typical values: $m=0.19$ electron masses, $g_v=2$, $n=10^{12}$ cm$^{-2}$ and $\mu=5000$ cm$^2$/Vs. Equation (2) gives $g=1.587\times10^{14}$ cm$^{-2}$eV$^{-1}$, and the thermal voltage is 6.635 mV. Hence

$$
gk_BT=1.587\times10^{14}\times6.635\times10^{-3}\ \mathrm{cm^{-2}}=1.053\times10^{12}\ \mathrm{cm^{-2}},
$$

and $\nu=1/1.053=0.949$. The layer lies close to the point where neither limit serves. With $e^{-0.949}=0.387$,

$$
\frac D\mu=6.635\ \mathrm{mV}\times\frac{0.949}{1-0.387}=10.3\ \mathrm{mV}.
$$

The Fermi energy $n/g$ is 6.30 meV, so the two limits, 6.6 mV and 6.3 mV, nearly agree with each other while both are far too small. Their near agreement is no sign of accuracy. The chemical potential above the subband bottom is $\zeta=6.635\ln(e^{0.949}-1)=3.05$ meV, about half of $E_F^0$. The diffusion coefficient is

$$
D=5000\times0.01028=51\ \mathrm{cm^2/s}=5.1\times10^{-3}\ \mathrm{m^2/s},
$$

whereas the thermal voltage alone would give 33 cm$^2$/s, which is 35 % below the value of equation (13).

At the same temperature, a density of $10^{11}$ cm$^{-2}$ has $\nu=0.095$ and $D/\mu=6.96$ mV, 5 % above the thermal voltage. At $10^{13}$ cm$^{-2}$, $\nu=9.5$ and equation (13) gives 63.0 mV, which agrees with $E_F^0/q$ to the digits given. Two decades of density thus carry the ideal subband from one regime to the other. In a silicon layer the upper subbands begin to fill at the highest of these densities. A self-consistent Hartree calculation of the well, with the depletion charge used below, puts the next levels about 71 meV above the lowest one and gives $D/\mu\approx38$ mV. In this well equation (13) no longer describes the layer. The value is sensitive to the gap, which lies only a little above $n/g=63$ meV, and the Hartree calculation leaves out exchange and correlation, which change the gap.

An error in $D/\mu$ also produces an error in the density. Suppose no current flows and the subband bottom falls by an energy $u$ along the channel. Equation (1) with $\Gamma=0$ gives $dn/du=n/(qD/\mu)$. Dividing by $gk_BT$ and using equation (13),

$$
\frac{d\nu}{du}=\frac{1-e^{-\nu}}{k_BT}.
$$

Separation of variables, with $1/(1-e^{-\nu})=e^\nu/(e^\nu-1)$, leads to

$$
\ln\frac{e^{\nu_2}-1}{e^{\nu_1}-1}=\frac{u}{k_BT}. \tag{14}
$$

Since $e^\nu-1=e^{\zeta/k_BT}$, this states that $\zeta$ rises by $u$, as it must when $E_F$ is flat. For a start at $10^{11}$ cm$^{-2}$ and a drop of 25 meV, $e^{\nu_1}-1=0.0996$ and $u/k_BT=3.768$. Then $e^{\nu_2}=1+0.0996\times43.3=5.31$ and $\nu_2=1.67$, which is a density of $1.76\times10^{12}$ cm$^{-2}$. An explicit sum of Fermi occupations over box states gives the same density. With the thermal voltage in place of equation (13) the density would grow by the full factor $e^{3.768}=43.3$, to $4.33\times10^{12}$ cm$^{-2}$, which is 2.5 times too high. A calculation that combines Fermi statistics for the density with $D=\mu k_BT/q$ would therefore show a current in equilibrium.

The first assumption to examine is that one subband suffices. In a silicon inversion layer the well is formed by the depletion charge and by the electrons themselves. Let the depletion charge be $N_d=10^{12}$ elementary charges per cm$^2$. By Gauss's law the normal field is $q(N_d+n)/\epsilon_{\rm Si}$ on the oxide side of the electron layer and $qN_d/\epsilon_{\rm Si}$ on its far side, where $\epsilon_{\rm Si}$ is the permittivity of silicon. Their mean,

$$
F_z=\frac{q(N_d+n/2)}{\epsilon_{\rm Si}}, \tag{15}
$$

is 0.23 MV/cm here. A triangular well with this field and an impenetrable oxide is a simple estimate of the levels. Its Schrödinger equation contains the mass $m_z$ normal to the surface and the potential energy $qF_zz$. These set a length $\ell=(\hbar^2/2m_zqF_z)^{1/3}$, and the levels are

$$
E_i=a_i\,qF_z\ell=a_i\left(\frac{\hbar^2q^2F_z^2}{2m_z}\right)^{1/3}, \tag{16}
$$

where $-a_i$ are the zeros of the Airy function. Two valleys have the heavy mass, 0.92 electron masses, along the normal and supply the lowest level. The other four have 0.19 along the normal and form a second ladder. In this estimate the lowest level of that ladder lies 46 meV above the subband considered, and the next level of the first ladder lies 49 meV above it. A self-consistent Hartree calculation with a uniform depletion field gives smaller gaps, 40 and 42 meV, because the field is weaker in the outer part of the well, where the upper levels extend. Exchange acts the other way, since it lowers the occupied subband and hardly moves the nearly empty ones. Added to first order without screening, together with the image force of the oxide, it raises the gaps to about 54 and 56 meV. The gaps of a real layer are thus uncertain by some 10 meV.

At 77 K the gaps of the triangular well are about seven times $k_BT$. The upper subbands then hold 0.9 % of the electrons, and $D/\mu$ falls from 10.28 to 10.19 mV. With the Hartree well they hold 2.1 %, and the ratio falls to 10.07 mV, so equation (13) is 2 % too high; a depletion layer of finite width, 143 nm, changes these values to 2.3 % and 10.06 mV, and the wider gaps produced by exchange would reduce the error. The sign follows from $k_BT\,\partial f/\partial E_F=f(1-f)$. Summed over states, this gives $qD/\mu=k_BT/\langle1-f\rangle$, where the average is taken over the electrons present. At fixed density, additional subbands lower $E_F$ and so raise $1-f$ in the lowest subband, and the electrons in the upper subbands have a larger average of $1-f$ still. The ratio must therefore fall. At 300 K, with the same well and density, the upper subbands hold about half of the electrons. The one-subband formula gives 29.1 mV and the sum over subbands 26.7 mV, so the formula is 9 % too high. The error is modest, although half of the electrons are in upper subbands, partly because the two results share a limit: at low degeneracy every set of subbands gives the thermal voltage.

Three corrections to the density of states are small in the example. A nonparabolic band, described by $g(1+2\alpha\varepsilon)$ with $\alpha=0.5$ eV$^{-1}$, changes $D/\mu$ by $-0.5$ %. A splitting of the two valleys by 1 meV changes it by $+0.07$ %. The scattering time implied by the mobility is $\tau=m\mu/q=0.54$ ps, and $\hbar/\tau=1.2$ meV. If the sharp subband edge is smeared by a Gaussian of this width, the ratio changes by $+0.4$ %. These shifts belong to 77 K and $10^{12}$ cm$^{-2}$. In a much colder layer a valley splitting larger than $2n/g$, the Fermi energy that the electrons would have in a single valley, would leave one valley occupied, halve $g$ and double the limit $n/(qg)$.

The choice of field matters much more. The force on an electron in the subband is the slope of $E_0$, and $E_0$ contains the confinement energy, which depends on density through equation (15). Let $\phi$ be the electrostatic potential at the interface and write $E_0=-q\phi+w(n)$, with $w$ the height of the subband bottom above the potential energy at the interface. Inserting this into equation (1) gives

$$
\Gamma=n\mu\frac{d\phi}{dx}-\left(D+\frac{n\mu}{q}\frac{dw}{dn}\right)\frac{dn}{dx}. \tag{17}
$$

If the slope of $\phi$ is used as the field, the coefficient of the density gradient is no longer $D$, and its ratio to $\mu$ exceeds equation (13) by $(n/q)\,dw/dn$. Equation (16) gives $w\propto F_z^{2/3}$, so at fixed depletion charge

$$
n\frac{dw}{dn}=\frac23\,w\,\frac{n/2}{N_d+n/2}=\frac23\times65.8\ \mathrm{meV}\times\frac{0.5}{1.5}=14.6\ \mathrm{meV}. \tag{18}
$$

The added term, 14.6 mV, is larger than the 10.3 mV of the Einstein relation itself. The triangular well underestimates it: the mean field gives the average force on the electrons, but not the full shift of the level with density. A self-consistent Hartree calculation gives about 21 mV. The physics has not changed, since equations (1) and (17) describe the same flux. The relation between $D$ and $\mu$ has the form (13) when the field is the slope of the subband bottom.

Exchange between electrons acts in a similar way with the opposite sign. Antisymmetry lowers the density of pairs with equal spin and valley at separation $r$ by $\rho(r)^2$, where $\rho(r)=\int f\,e^{i\mathbf k\cdot\mathbf r}\,d^2k/(2\pi)^2$. To first order in the interaction the energy per area is therefore

$$
U_x=-\frac{2g_v}{2}\int\frac{q^2}{4\pi\bar\epsilon\,r}\,\rho(r)^2\,d^2r, \tag{19}
$$

with $\bar\epsilon$ the mean permittivity of silicon and oxide, for a layer of zero thickness at their boundary. To first order the free energy at fixed density and temperature shifts by the same amount, so the shift of the chemical potential is $dU_x/dn$, and the term to be compared with equation (18) is $n\,d^2U_x/dn^2$. It is $-13.2$ meV at 77 K and $-10.4$ meV at zero temperature, so warming to 77 K makes it larger in magnitude. The dependence on density shows how this is possible. At $T=0$, $\rho$ equals $k_F^2$ times a function of $k_Fr$, where $k_F\propto n^{1/2}$ is the Fermi wave number. The integral then scales as $k_F^3\propto n^{3/2}$, and $n\,d^2U_x/dn^2=\tfrac34U_x/n$. At low density and fixed temperature $\rho\propto n$, so $U_x\propto n^2$ and the factor $\tfrac34$ becomes 2. The curvature can therefore grow even if the energy itself shrinks.

To the extent that exchange shifts all states of the subband equally, it belongs to $E_0$ and leaves equation (13) intact. The part that varies with $\mathbf k$ changes the shape of the band and lies outside the model. The exchange term is close in size to the 14.6 meV of equation (18), but this is an accident of the triangular well. Against the self-consistent value of about 21 meV it offsets only some 60 %. The finite thickness of the layer, which weakens exchange, and the correlation of the electrons beyond exchange are left out.

Linear response sets a limit on the lateral field. With $D=l^2/(2\tau)$ for a mean free path $l$ in two dimensions, $l=\sqrt{2D\tau}=75$ nm. The potential drop over this length equals the thermal voltage at 0.9 kV/cm. The lateral field must stay well below this value, and the density must vary little over 75 nm. Heating can set a stricter limit, because electrons lose energy more slowly than momentum. In a field $F$ an electron gains the energy $q\mu F^2\tau_E$ during the energy relaxation time $\tau_E$. For an assumed $\tau_E=5$ ps this equals $k_BT$ at 0.5 kV/cm, and for a longer time at a lower field. A bias of 50 mV along a channel of 1 µm already reaches 0.5 kV/cm.

A real transistor at 77 K resembles this model in its masses and valleys. The density of $10^{12}$ cm$^{-2}$ belongs to weak or moderate conduction, and strongly switched-on channels reach several times more. The mobility of 5000 cm$^2$/Vs is a rough value for a good interface; a poorer interface lowers $D$ in proportion and leaves $D/\mu$ unchanged. The oxide field, $q(N_d+n)/\epsilon_{\rm ox}=0.9$ MV/cm, is far below the rough breakdown field of 10 MV/cm. At room temperature several subbands are occupied, and for the well and density of the example equation (13) is then 9 % too high, as found above. In short channels under normal drain bias the electrons are not near equilibrium, and equation (13) does not apply. At densities near $10^{10}$ cm$^{-2}$ disorder can trap electrons at low temperature. The calculated 6.67 mV then describes the ideal subband and not necessarily the device. The remaining values of the density sweep are in the numerical output below. Its column for many subbands uses the triangular well and is not reliable at $10^{13}$ cm$^{-2}$, where the Hartree well, without exchange and correlation, gives about 38 mV.

## Computed values

```
temperature 77 K, masses 0.19 and 0.92 m0, valleys 2
permittivities Si 11.7, SiO2 3.9
density n 1.00e+12, depletion 1.00e+12 cm^-2
density of states g 1.5874e+14 cm^-2 eV^-1
g kT 1.0533e+12 cm^-2, nu = n/(g kT) 0.9494
thermal voltage kT/q 6.635 mV
Fermi energy n/g 6.300 meV
chemical potential above bottom 3.053 meV
eta 0.4601
D/mu formula 10.276 mV = 0.010276 V
D/mu state sum 10.276 mV
D/mu over kT/q 1.5487, over (n/g)/q 1.6312
mobility 5000 cm^2/Vs, D 51.38 cm^2/s
D from thermal voltage alone 33.18 cm^2/s
low-density slope (expected 1/2) 0.5001
high-density relative excess 3.355e-04 at nu 8.000
peak excess factor 1.581 at nu 0.999
sweep: n cm^-2, nu, kT/q, (n/g)/q, D/mu, D/mu many subbands (mV)
  1e+10 0.0095 6.635 0.063 6.667 6.665
  1e+11 0.0949 6.635 0.630 6.955 6.940
  1e+12 0.9494 6.635 6.300 10.276 10.194
  1e+13 9.4941 6.635 62.997 63.002 62.881
Boltzmann at example nu: mobility (reduced), D/mu in kT/q
  constant rate: 1.0000, 1.5487
  rate 1+E/kT: 0.3360, 1.5487
  rate 1/(0.2+E/kT): 2.7243, 1.5487
  inelastic matrix: 0.4140, 1.5487
potential step 25 meV from n 1.0e+11 cm^-2
  end density, derived ratio 1.7586e+12 cm^-2
  end density, Fermi state sum 1.7586e+12 cm^-2
  end density, kT/q only 4.3280e+12 cm^-2
well field 0.232 MV/cm
lowest edge above interface potential 65.8 meV
gaps: next unprimed 49.2, primed 45.5 meV
77 K: upper share 0.86 %, D/mu 10.194 mV
300 K: upper share 50.8 %, D/mu 26.74 mV
300 K: one-subband D/mu 29.13 mV
nonparabolicity 0.5 /eV: shift -0.52 %
valley splitting 1 meV: shift 0.07 %
scattering time 0.540 ps, hbar/tau 1.219 meV
Gaussian edge of that width: shift 0.40 %
confinement term (n/q)dE0/dn 14.62 mV
exchange term, zero thickness, 77 K -13.15 mV
exchange term, zero temperature -10.42 mV
mean free path 74.5 nm, lateral field limit 0.89 kV/cm
oxide field 0.93 MV/cm
```
